# Zero-energy density of states of an exchange-split proximity layer: verification in Python

```python
"""
Result under test: a thin normal layer with induced pairing amplitude Eg and
exchange energy h > Eg has the normalized zero-energy density of states (DOS)
    N(0) = h / sqrt(h^2 - Eg^2) > 1,   and N(0) = 0 for h < Eg.
h is half the spin splitting; xi is a normal-state level energy measured from
the Fermi level; Delta is the gap of the superconductor beside the layer.
Energies are in micro-eV unless a comment says otherwise.
Effects outside the simple model (finite Delta, spin flips by spin-orbit
scattering, temperature, lifetime broadening, finite thickness) are computed
separately for the same example.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, newton

pairing = 100.0
exchange = 125.0
lead_gap = 1400.0
temperature = 0.050          # K
broadening = 1.0
flip_time = 50e-12           # s
thickness = 10e-9            # m
diffusion = 50e-4            # m^2/s
hbar = constants.hbar / constants.e * 1e6      # micro-eV s
thermal = constants.k * temperature / constants.e * 1e6


def zero_dos(h, eg):
    return h / np.sqrt(h * h - eg * eg) if h > eg else 0.0


def bcs_dos(energy, eg):
    x = abs(energy)
    return x / np.sqrt(x * x - eg * eg) if x > eg else 0.0


def layer_dos(energy, h, eg):
    return 0.5 * (bcs_dos(energy - h, eg) + bcs_dos(energy + h, eg))


def counted_dos(energy, h, eg):
    """Electron-weighted count of numerically diagonalized levels."""
    xi = np.linspace(-400.0, 400.0, 100001)
    spacing = xi[1] - xi[0]
    half_window = 2.0
    total = 0.0
    for spin in (1, -1):
        matrices = np.empty((xi.size, 2, 2))
        matrices[:, 0, 0] = xi + spin * h
        matrices[:, 1, 1] = -xi + spin * h
        matrices[:, 0, 1] = matrices[:, 1, 0] = eg
        levels, vectors = np.linalg.eigh(matrices)
        inside = np.abs(levels - energy) < half_window
        total += np.sum(vectors[:, 0, :] ** 2 * inside)
    return total * spacing / (4 * half_window)


clean = zero_dos(exchange, pairing)
counted = counted_dos(0.0, exchange, pairing)
assert abs(counted - clean) < 0.012
assert abs(counted_dos(0.0, 200.0, pairing) - zero_dos(200.0, pairing)) < 0.012
assert counted_dos(0.0, 80.0, pairing) == 0.0
side_energy = 10.0
side_dos = layer_dos(side_energy, exchange, pairing)
side_counted = counted_dos(side_energy, exchange, pairing)
assert abs(side_counted - side_dos) < 0.015
assert side_dos > clean > 1.0
large_h = 500.0
large_h_expansion = 1 + pairing**2 / (2 * large_h**2)
assert abs(zero_dos(large_h, pairing) - large_h_expansion) < 0.001


# Finite Delta: one layer level coupled to an explicit superconducting lead.
def coupled_matrix(xi_layer, h):
    lead_spacing = 0.4 * lead_gap
    lead_levels = lead_spacing * np.arange(-400, 401)
    size = lead_levels.size + 1
    normal = np.diag(np.concatenate(([xi_layer], lead_levels)))
    hopping = np.sqrt(pairing * lead_spacing / np.pi)
    normal[0, 1:] = normal[1:, 0] = hopping
    pair = np.diag(np.concatenate(([0.0], np.full(size - 1, lead_gap))))
    matrix = np.block([[normal, pair], [pair, -normal]])
    matrix[0, 0] += h
    matrix[size, size] += h
    return matrix, size


gap_edge = brentq(
    lambda e: e * np.sqrt((lead_gap + e) / (lead_gap - e)) - pairing,
    1e-6, 0.9 * lead_gap)
matrix, size = coupled_matrix(0.0, 0.0)
levels = np.linalg.eigvalsh(matrix)
edge_diagonalized = levels[levels > 0].min()
assert abs(edge_diagonalized / gap_edge - 1) < 0.01
assert abs(edge_diagonalized / pairing - 1) > 0.04

xi_crossing = np.sqrt(exchange**2 - pairing**2)
matrix, size = coupled_matrix(xi_crossing, exchange)
levels, vectors = np.linalg.eigh(matrix)
nearest = np.argmin(np.abs(levels))
assert abs(levels[nearest]) < 0.01 * pairing
electron_weight = vectors[0, nearest] ** 2
hole_weight = vectors[size, nearest] ** 2
# The level slope dE/dxi is the difference of the two layer weights.
lead_dos = (electron_weight + hole_weight) / abs(electron_weight - hole_weight)
assert abs(lead_dos / clean - 1) < 0.03
dos_from_edge = zero_dos(exchange, gap_edge)


# Spin flips by spin-orbit scattering; flip_energy = hbar / (2 flip time).
def self_consistent_dos(h, eg, flip_energy, eta, half_band=None):
    g, f = 1.0 + 0j, 0.0 + 0j
    for _ in range(4000):
        z = eta + 1j * h + flip_energy * np.conj(g)
        p = eg + flip_energy * np.conj(f)
        root = np.sqrt(z * z + p * p)
        share = 1.0
        if half_band is not None:
            share = 2 / np.pi * np.arctan(half_band / root)
        g = 0.5 * g + 0.5 * share * z / root
        f = 0.5 * f + 0.5 * share * p / root
    return g.real


def flip_dos(h, eg, flip_energy):
    q = 2 * flip_energy * h * eg / (h * h - eg * eg) ** 1.5
    return zero_dos(h, eg) * np.sqrt(max(0.0, 1 - q * q))


def random_flip_dos(h, eg, flip_energy, eta, count, spacing, samples):
    """Average DOS of random time-reversal-symmetric spin-flip Hamiltonians."""
    rng = np.random.default_rng(7)
    sx = np.array([[0, 1], [1, 0]], complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1.0, -1.0])
    element = np.sqrt(flip_energy * spacing / np.pi)
    zeeman = h * np.kron(sz, np.eye(count))
    pair = eg * np.eye(2 * count)
    values = []
    for _ in range(samples):
        xi = spacing * (np.arange(count) - count / 2 + rng.random())
        normal = np.kron(np.eye(2), np.diag(xi)).astype(complex)
        for pauli in (sx, sy):
            b = rng.standard_normal((count, count))
            antisymmetric = (b - b.T) / np.sqrt(2)
            normal += np.kron(pauli, 1j * element / np.sqrt(2) * antisymmetric)
        full = np.block([[normal + zeeman, pair], [pair, -normal + zeeman]])
        green = np.linalg.inv(1j * eta * np.eye(4 * count) - full)
        values.append(-np.trace(green).imag * spacing / (4 * np.pi))
    return np.mean(values)


# Here energies are in units of Eg; the tolerance covers sampling noise
# and the finite level spacing of the random Hamiltonians. These values give
# q = 1.19, so with spin flips the zero-energy density is nonzero only because
# of the broadening eta.
random_dos = random_flip_dos(1.25, 1.0, 0.2, 0.15, 300, 0.04, 10)
equation_dos = self_consistent_dos(1.25, 1.0, 0.2, 0.15, half_band=6.0)
no_flip_dos = self_consistent_dos(1.25, 1.0, 0.0, 0.15, half_band=6.0)
assert abs(random_dos - equation_dos) < 0.10
assert abs(random_dos - no_flip_dos) > 0.20

flip_energy = hbar / (2 * flip_time)
for trial in (flip_energy, 12.0):
    iterated = self_consistent_dos(exchange, pairing, trial, 1e-4)
    assert abs(iterated - flip_dos(exchange, pairing, trial)) < 2e-3
assert self_consistent_dos(exchange, pairing, 25.0, 1e-4) < 0.01
with_flips = flip_dos(exchange, pairing, flip_energy)
flip_closing = (exchange**2 - pairing**2) ** 1.5 / (2 * exchange * pairing)
flip_unity = flip_closing * pairing / exchange
assert abs(self_consistent_dos(exchange, pairing, flip_unity, 1e-4) - 1) < 5e-3


# Thermal average seen in the zero-bias conductance of a normal tunnel probe.
def thermal_weight(energy):
    return 1 / (4 * thermal * np.cosh(energy / (2 * thermal)) ** 2)


top = exchange + 40 * thermal


def both_branches(e):
    return thermal_weight(e - exchange) + thermal_weight(e + exchange)


thermal_dos = quad(lambda xi: both_branches(np.hypot(xi, pairing)), 0,
                   np.sqrt(top**2 - pairing**2), limit=300)[0]
thermal_direct = quad(
    lambda e: e / np.sqrt(e + pairing) * both_branches(e),
    pairing, top, weight="alg", wvar=(-0.5, 0), limit=300)[0]
assert abs(thermal_dos - thermal_direct) < 1e-5

# Lifetime broadening: energy zero replaced by i * broadening.
z_broad = broadening + 1j * exchange
broadened = (z_broad / np.sqrt(z_broad**2 + pairing**2)).real
broadened_quad = quad(
    lambda u: (z_broad / ((pairing * np.tan(u))**2 + z_broad**2 + pairing**2)
               ).real * pairing / np.cos(u)**2 / np.pi,
    -np.pi / 2, np.pi / 2, limit=500,
    points=[-np.arctan(xi_crossing / pairing),
            np.arctan(xi_crossing / pairing)])[0]
assert abs(broadened - broadened_quad) < 1e-5

# Finite thickness: Usadel equation at zero energy for the complex pairing
# angle theta(x), tunnel contact at x = 0 and free surface at x = 1.
# For a typical metallic Fermi velocity the mean free path is close to the
# layer thickness, so this diffusive result is only an estimate.
stiffness = hbar * diffusion / (2 * thickness**2)


def contact_mismatch(surface_angle):
    """Integrate from the free surface; return the contact-condition error."""
    path = solve_ivp(
        lambda x, y: np.array([y[1], 1j * exchange / stiffness * np.sin(y[0])]),
        (1.0, 0.0), np.array([surface_angle, 0.0], complex),
        method="DOP853", rtol=1e-11, atol=1e-13)
    angle, slope = path.y[:, -1]
    return stiffness / exchange * slope + pairing / exchange * np.cos(angle)


uniform_angle = -1j * np.arctanh(pairing / exchange)
surface_angle = newton(contact_mismatch, uniform_angle,
                       x1=uniform_angle + 0.01, tol=1e-9, maxiter=50)
assert abs(contact_mismatch(surface_angle)) < 1e-7
thick_dos = np.cos(surface_angle).real
assert abs(thick_dos / clean - 1) < 0.01

print(f"induced pairing amplitude Eg = {pairing:.1f} micro-eV")
print(f"exchange energy h = {exchange:.1f} micro-eV")
print(f"superconductor gap Delta = {lead_gap:.0f} micro-eV")
print(f"sqrt(h^2 - Eg^2) = {xi_crossing:.2f} micro-eV")
print(f"N(0), formula = {clean:.4f} (dimensionless)")
print(f"N(0), counted levels = {counted:.4f} (dimensionless)")
print(f"singularities for Delta >> Eg at +/-(h - Eg) = {exchange - pairing:.1f} micro-eV")
print(f"outer singularities for Delta >> Eg at +/-(h + Eg) = {exchange + pairing:.1f} micro-eV")
print(f"N at {side_energy:.0f} micro-eV, formula = {side_dos:.4f}")
print(f"N at {side_energy:.0f} micro-eV, counted levels = {side_counted:.4f}")
for h in (80.0, 105.0, 125.0, 200.0, 500.0):
    print(f"N(0) for h = {h:.0f} micro-eV: {zero_dos(h, pairing):.4f}")
print(f"large-h expansion at h = {large_h:.0f} micro-eV: {large_h_expansion:.4f}")
print(f"h = 0 gap edge at finite Delta = {gap_edge:.2f} micro-eV")
print(f"same edge, diagonalized lead = {edge_diagonalized:.2f} micro-eV")
print(f"N(0), diagonalized lead = {lead_dos:.4f}")
print(f"N(0) if gap edge is inserted for Eg = {dos_from_edge:.4f}")
print(f"spin-flip time (spin-orbit scattering) = {flip_time * 1e12:.1f} ps")
print(f"spin-flip energy hbar/(2 tau) = {flip_energy:.3f} micro-eV")
print(f"q for this spin-flip time = {flip_energy / flip_closing:.4f}")
print(f"N(0) with spin flips = {with_flips:.4f}")
print(f"spin-flip energy where N(0) = 1: {flip_unity:.3f} micro-eV")
print(f"spin-flip time where N(0) = 1: {hbar / (2 * flip_unity) * 1e12:.2f} ps")
print(f"spin-flip energy where N(0) = 0: {flip_closing:.3f} micro-eV")
print(f"spin-flip time where N(0) = 0: {hbar / (2 * flip_closing) * 1e12:.2f} ps")
print("random-Hamiltonian test: h/Eg = 1.25, Gamma/Eg = 0.2, eta/Eg = 0.15")
print(f"  N(0), random Hamiltonians = {random_dos:.3f}")
print(f"  N(0), self-consistent equation = {equation_dos:.3f}")
print(f"  N(0), same without spin flips = {no_flip_dos:.3f}")
print(f"temperature = {temperature * 1e3:.0f} mK")
print(f"thermal energy kT = {thermal:.3f} micro-eV")
print(f"thermally averaged zero-bias conductance ratio (Delta >> Eg) = {thermal_dos:.4f}")
print(f"lifetime broadening = {broadening:.1f} micro-eV")
print(f"N(0) with lifetime broadening = {broadened:.4f}")
print(f"layer thickness = {thickness * 1e9:.0f} nm")
print(f"diffusion constant = {diffusion * 1e4:.0f} cm2/s")
print(f"hbar D/(2 d^2) = {stiffness / 1000:.2f} meV")
print(f"N(0) at outer surface, finite thickness = {thick_dos:.5f}")
print("tests ok")
```

Running it gives:

```
induced pairing amplitude Eg = 100.0 micro-eV
exchange energy h = 125.0 micro-eV
superconductor gap Delta = 1400 micro-eV
sqrt(h^2 - Eg^2) = 75.00 micro-eV
N(0), formula = 1.6667 (dimensionless)
N(0), counted levels = 1.6660 (dimensionless)
singularities for Delta >> Eg at +/-(h - Eg) = 25.0 micro-eV
outer singularities for Delta >> Eg at +/-(h + Eg) = 225.0 micro-eV
N at 10 micro-eV, formula = 1.7568
N at 10 micro-eV, counted levels = 1.7600
N(0) for h = 80 micro-eV: 0.0000
N(0) for h = 105 micro-eV: 3.2796
N(0) for h = 125 micro-eV: 1.6667
N(0) for h = 200 micro-eV: 1.1547
N(0) for h = 500 micro-eV: 1.0206
large-h expansion at h = 500 micro-eV: 1.0200
h = 0 gap edge at finite Delta = 93.53 micro-eV
same edge, diagonalized lead = 93.18 micro-eV
N(0), diagonalized lead = 1.6624
N(0) if gap edge is inserted for Eg = 1.5073
spin-flip time (spin-orbit scattering) = 50.0 ps
spin-flip energy hbar/(2 tau) = 6.582 micro-eV
q for this spin-flip time = 0.3901
N(0) with spin flips = 1.5347
spin-flip energy where N(0) = 1: 13.500 micro-eV
spin-flip time where N(0) = 1: 24.38 ps
spin-flip energy where N(0) = 0: 16.875 micro-eV
spin-flip time where N(0) = 0: 19.50 ps
random-Hamiltonian test: h/Eg = 1.25, Gamma/Eg = 0.2, eta/Eg = 0.15
  N(0), random Hamiltonians = 0.958
  N(0), self-consistent equation = 0.947
  N(0), same without spin flips = 1.510
temperature = 50 mK
thermal energy kT = 4.309 micro-eV
thermally averaged zero-bias conductance ratio (Delta >> Eg) = 1.7323
lifetime broadening = 1.0 micro-eV
N(0) with lifetime broadening = 1.6659
layer thickness = 10 nm
diffusion constant = 50 cm2/s
hbar D/(2 d^2) = 16.46 meV
N(0) at outer surface, finite thickness = 1.66654
tests ok
```
